# Retrapping threshold and hysteresis window of the underdamped washboard

## Statement

A pendulum of mass $M$ and moment of inertia $\Theta$, with its centre of mass at a distance $\ell$ from the pivot, is driven by a constant torque $N$ and braked by a viscous torque $-b\dot x$. The angle $x$ is counted from the downward vertical in the sense of the drive, and $g$ is the acceleration of gravity. With $\gamma=b/\Theta$, $d=Mg\ell/\Theta$ and $F=N/\Theta$, all positive, the equation of motion without noise is

$$\ddot x+\gamma\dot x+d\sin x=F. \tag{1}$$

This is damped motion in the washboard potential $-d\cos x-Fx$. A *locked state* is a stable equilibrium. A *running state* is a solution with $x(t+T)=x(t)+2\pi$ for some $T>0$; its mean angular velocity is $\Omega=2\pi/T$.

**Threshold.** For weak damping, $\gamma\ll\sqrt d$, Eq. (1) has one running state for $F>F_1$ and none for $F<F_1$, where

$$F_1=\frac{4}{\pi}\,\gamma\sqrt d\,\left[1+O(\gamma^2/d)\right]. \tag{2}$$

The running state is stable.

**Window.** A locked state exists for $F<d$ and none for $F>d$. Locked and running states therefore coexist for

$$F_1<F<d. \tag{3}$$

Let $F$ be swept so slowly that the pendulum follows the stable state it occupies as long as that state exists. A pendulum at rest then stays locked up to $F=d$, and a running one keeps running down to the *retrapping threshold* $F_1$.

**Running branch.** To leading order in $\gamma/\sqrt d$ at fixed $F/F_1$, torque and mean velocity are related through a parameter $0<m<1$:

$$\frac{F}{F_1}=\frac{E(m)}{\sqrt m},\qquad \Omega=\frac{\pi\sqrt d}{\sqrt m\,K(m)}. \tag{4}$$

Here $K(m)$ and $E(m)$ are the integrals of $(1-m\sin^2\theta)^{-1/2}$ and $(1-m\sin^2\theta)^{1/2}$ over $0\le\theta\le\pi/2$.

**Junction form.** A model Josephson junction with critical current $I_c$, shunted by a constant resistance $R$ and a capacitance $C$ and fed with a current $I$, obeys $C\dot V+V/R+I_c\sin x=I$. Here $V=\hbar\dot x/2e$, $x$ is the phase difference and $e$ the elementary charge. This is Eq. (1) with $\gamma=1/RC$, $d=2eI_c/\hbar C$ and $F/d=I/I_c$. To leading order the retrapping current $I_r$ is given by

$$\frac{I_r}{I_c}=\frac{4}{\pi\sqrt{\beta_c}},\qquad \beta_c=\frac{d}{\gamma^2}=\frac{2eI_cR^2C}{\hbar}\gg1. \tag{5}$$

**Example.** A model pendulum has an assumed point mass of 0.1 kg at an assumed distance of 0.25 m and an assumed friction coefficient $b$ of 0.002 kg m²/s; $g$ is 9.81 m/s². Then $\gamma/\sqrt d$ is 0.0511, which corresponds to $\beta_c$ = 383. The locked state is lost at the torque $Mg\ell$ = 0.245 N m. To leading order the running state is lost at $N_1=4b\sqrt d/\pi$ = 0.0160 N m, a fraction 0.0650 of that torque. At $N=2N_1$, inside the window, the model can either rest or rotate; Eq. (4) gives $m$ = 0.467 and $\Omega$ = 15.8 rad/s for the rotation.

## Scaled equation and locked states

Put $\tau=\sqrt d\,t$, $\epsilon=\gamma/\sqrt d$ and $f=F/d$. Primes denote derivatives with respect to $\tau$, and $u=x'$. Equation (1) becomes

$$x''+\epsilon x'+\sin x=f. \tag{6}$$

For $f<1$ there are two equilibria per turn, at $\arcsin f$ and at $x_s=\pi-\arcsin f$. Small displacements from them vary as $e^{\lambda\tau}$, with

$$\lambda^2+\epsilon\lambda\pm\sqrt{1-f^2}=0.$$

The upper sign belongs to $\arcsin f$. Both roots then have negative real parts, so this is the locked state. The lower sign gives real roots of opposite signs, so $x_s$ is a saddle. The two equilibria merge at $f=1$ and are absent for $f>1$, which fixes the upper edge of the window (3).

A running state has $u>0$ throughout. To see this, note that $W=u^2/2-\cos x-fx$ obeys $W'=-\epsilon u^2$. A motion that turned back at some angle would have to pass that angle later with $W$ below the potential there, which is impossible. A point with $u=u'=0$ is an equilibrium and is not on a running state either. Wherever $u>0$, the angle can serve as the independent variable:

$$u\frac{du}{dx}=f-\sin x-\epsilon u. \tag{7}$$

At a given point with $u>0$ the slope $du/dx$ increases with $f$. Hence a solution for a larger $f$ that starts on or above a solution for a smaller $f$ stays above it. This is called the *comparison property* below.

## First derivation: energy balance over a turn

**Balance.** Define the energy of the undriven pendulum, measured from the top of its barrier, as $H=u^2/2-2\cos^2(x/2)$. By Eq. (7),

$$\frac{dH}{dx}=f-\epsilon u. \tag{8}$$

On a running state $H$ is periodic in $x$, so the work of the drive equals the frictional loss:

$$2\pi f=\epsilon\int_{-\pi}^{\pi}u\,dx. \tag{9}$$

Two different running states at the same $f$ would be curves $u(x)$ that do not cross, and they could not both satisfy Eq. (9). There is thus at most one. A small deviation from it obeys $d(\delta H)/dx=-\epsilon\,\delta H/u$, because $\delta H=u\,\delta u$ at fixed $x$. Each turn multiplies the deviation by $\exp(-\epsilon\int dx/u)=e^{-\gamma T}<1$, so the state is stable.

**No running state below the threshold.** The separatrix $H=0$ has $u=2\cos(x/2)$ for $-\pi\le x\le\pi$, and

$$\int_{-\pi}^{\pi}2\cos\frac x2\,dx=8.$$

In the units of Eq. (1) the loss along it is $8\gamma\sqrt d$, to be compared with the work $2\pi F$.

A running state has $H(\pi)>0$, since $u>0$ there. Equation (8) gives $dH/dx<f$, so $H>-2\pi f$ on the whole interval. It follows that $u^2+4\pi f>4\cos^2(x/2)$, and hence $u>2\cos(x/2)-\sqrt{4\pi f}$. Inserting this in Eq. (9) gives the necessary condition

$$\frac f\epsilon>\frac4\pi-\sqrt{4\pi f}. \tag{10}$$

Write $f=\epsilon\varphi$ and hold $\varphi$ fixed. If $\varphi<4/\pi$, condition (10) is violated for all sufficiently small $\epsilon$, and no running state exists.

**A running state above the threshold.** Start at $x=-\pi$ with $H=h>0$, and let $P(h)$ be the value of $H$ at $x=\pi$. A running state is a fixed point of $P$. At fixed $h$ and $\varphi$, Eq. (8) changes $H$ by $O(\epsilon)$ during the turn, so $u=\sqrt{2h+4\cos^2(x/2)}+O(\epsilon)$ and

$$P(h)-h=\epsilon\,[2\pi\varphi-J(h)]+O(\epsilon^2), \tag{11}$$

$$J(h)=\int_{-\pi}^{\pi}\sqrt{2h+4\cos^2\frac x2}\;dx.$$

The function $J$ rises strictly and without bound from $J(0)=8$. For $\varphi>4/\pi$ there is therefore one $h_*>0$ with $J(h_*)=2\pi\varphi$. Take any two positive values of $h$ on either side of $h_*$. For small enough $\epsilon$, $P(h)-h$ is positive at the lower one and negative at the upper one. A fixed point lies between them, and it tends to $h_*$ as $\epsilon\to0$.

**Larger torques.** Suppose a running state with starting value $h_a$ exists at $f_a$. For any $f>f_a$ the comparison property gives $P(h_a)>h_a$. On the other hand, Eq. (7) gives $du/dx>-1-\epsilon$ while $u>1$. For large enough $h$ the velocity therefore stays above $f/\epsilon$ during the whole turn, and Eq. (8) gives $P(h)<h$. Again a fixed point lies in between.

The torques that admit a running state thus form a half-line. By the two preceding steps its end point $f_1$ satisfies $f_1/\epsilon\to4/\pi$ as $\epsilon\to0$. With $F_1=f_1d$ this is the leading term of Eq. (2).

**Mean velocity.** Put $m=2/(2+h_*)$ and $\theta=x/2$. Then $2h_*+4\cos^2\theta=(4/m)(1-m\sin^2\theta)$, and to leading order

$$2\pi\varphi=J(h_*)=\frac{8E(m)}{\sqrt m},\qquad \sqrt d\,T=\int_{-\pi}^{\pi}\frac{dx}{u}=2\sqrt m\,K(m).$$

These two relations give Eq. (4).

## Second derivation: splitting of the separatrix

**The two branches.** Regard $(x,u)$, with $x$ taken modulo $2\pi$, as a point on a cylinder, and let $f<1$. Let $\mathcal U$ be the trajectory that leaves the saddle at $x_s-2\pi$ with $u>0$. Let $\mathcal S$ be the trajectory that arrives at the saddle at $x_s$ with $u>0$. For $\epsilon=f=0$ both coincide with

$$x_0(\tau)=2\arctan(\sinh\tau),\qquad x_0'=2\operatorname{sech}\tau,\qquad \cos x_0=2\operatorname{sech}^2\tau-1.$$

Define the splitting $\Delta(\epsilon,f)$ as the velocity on $\mathcal U$ minus the velocity on $\mathcal S$, both taken at $x=0$. By the stable manifold theorem for a hyperbolic saddle, $\Delta$ is smooth near $\epsilon=f=0$, where both parameters may be given either sign. A trajectory joins one saddle to the next when $\Delta=0$.

**Linear response of the branches.** On each branch write $x=x_0+y$, and choose the origin of time so that $y(0)=0$. To first order in $\epsilon$ and $f$, Eq. (6) reads

$$y''+(2\operatorname{sech}^2\tau-1)\,y=f-2\epsilon\operatorname{sech}\tau. \tag{12}$$

The homogeneous equation has the solution $\operatorname{sech}\tau=x_0'/2$, which represents a shift in time. Substituting $y=w\operatorname{sech}\tau$ and multiplying by $\operatorname{sech}\tau$ gives

$$\left(w'\operatorname{sech}^2\tau\right)'=f\operatorname{sech}\tau-2\epsilon\operatorname{sech}^2\tau.$$

One integration, with a constant $A$, yields

$$w'\operatorname{sech}^2\tau=f\arctan(\sinh\tau)-2\epsilon\tanh\tau+A. \tag{13}$$

If the right side tends to a nonzero limit as $\tau\to\pm\infty$, then $w$ grows as $e^{2|\tau|}$ and $y$ as $e^{|\tau|}$ in that direction. If the limit is zero, the right side is $O(e^{-|\tau|})$ and $y$ stays bounded. On $\mathcal U$ the correction must be bounded as $\tau\to-\infty$, and on $\mathcal S$ as $\tau\to+\infty$. Therefore

$$A_{\mathcal U}=\frac{\pi f}{2}-2\epsilon,\qquad A_{\mathcal S}=-\frac{\pi f}{2}+2\epsilon.$$

Since $y'(0)=w'(0)=A$, the splitting is

$$\Delta=\pi f-4\epsilon+O(\epsilon^2+f^2). \tag{14}$$

**The connection.** At the origin $\partial\Delta/\partial f=\pi\ne0$. By the implicit function theorem, $\Delta$ vanishes on a smooth curve $f_1(\epsilon)$ through the origin with slope $4/\pi$.

Reversing the signs of $x$, $\tau$, $\epsilon$ and $f$ together leaves Eq. (6) and $u$ unchanged and exchanges $\mathcal U$ with $\mathcal S$. Hence $\Delta(-\epsilon,-f)=-\Delta(\epsilon,f)$, and $f_1$ is an odd function:

$$f_1=\frac{4\epsilon}{\pi}+O(\epsilon^3). \tag{15}$$

It remains to show that, for small $\epsilon>0$, this connection marks the limit of the running states.

**Above the connection.** Raise $f$ from $f_1$ to any value below $1$. The saddles move to smaller $x$, and $f-\sin x$ is positive between their new and old positions. The new $\mathcal U$ therefore passes the old starting point with $u>0$. By the comparison property it stays above the old connection and reaches $x_s$ with $u>0$.

Join $\mathcal U$ at that point to the saddle by a vertical segment. This makes a closed curve around the cylinder, and the flow crosses the segment into the region above the curve. On the circle $u=(2+f)/\epsilon$, Eq. (6) gives $u'\le-1$. Trajectories thus cannot leave the annulus between the curve and the circle.

The annulus contains no equilibrium apart from the saddle on its edge, whose incoming branches lie outside it. By the Poincaré–Bendixson theorem it contains a closed orbit. Since $u>0$ there, this orbit goes around the cylinder and is a running state.

**Below the connection.** For $0<f<f_1$, $\Delta$ is negative and $\mathcal S$ lies above $\mathcal U$. Followed backward in time, $\mathcal S$ reaches $x_s-2\pi$ with $u>0$. Close it with a vertical segment as before; the flow now crosses the segment out of the region above the curve.

A running state would lie above this curve, and the backward flow would map the annulus between the two into itself. But the flow $(x',u')=(u,\,f-\sin x-\epsilon u)$ has divergence $-\epsilon$, so running it backward for a time $\tau$ multiplies every area by $e^{\epsilon\tau}>1$. An annulus of finite area cannot then be mapped into itself, and no running state exists.

**Uniqueness and stability.** Two running states would bound an invariant annulus, which the contraction of area also forbids. By Liouville's formula the multiplier transverse to the closed orbit is $e^{-\gamma T}<1$, so the orbit is stable. Equation (15), multiplied by $d$, is therefore the threshold (2), and together with the locked states it gives the window (3).

## What each route assumes

Both routes take Eq. (1) with constant coefficients, friction linear in the velocity, a sinusoidal restoring torque and no noise. Both use the comparison property and evaluate the threshold for $\gamma/\sqrt d\to0$. Reading the window as a hysteresis loop adds the premise of a slow sweep.

**The energy route** works with the running state itself and makes no use of the saddle. It needs $u>0$, so that the angle can replace the time, and continuity of the map $P$. Its expansion (11) is taken at fixed $h>0$ and fixed $f/\epsilon$, while torques below the threshold are excluded by the inequality (10). It yields the leading term of Eq. (2), the branch (4), and the existence of the running state for $f\ge1$ as well.

**The splitting route** works with the trajectories attached to the saddle and does not compute the running state. It needs a hyperbolic saddle, hence $f<1$, and smooth dependence of its branches on the parameters. It also needs a two-dimensional phase space with negative divergence, for the Poincaré–Bendixson theorem and the area argument. It identifies the threshold with a saddle connection and yields the order of the remainder in Eq. (2).

The two conditions agree because the homogeneous solution of Eq. (12) is half the separatrix velocity. With $dx=x_0'\,d\tau$, the first-order splitting is

$$\int_{-\infty}^{\infty}\operatorname{sech}\tau\,(f-2\epsilon\operatorname{sech}\tau)\,d\tau=\frac12\int_{-\pi}^{\pi}\left(f-2\epsilon\cos\frac x2\right)dx=\frac12\,(2\pi f-8\epsilon),$$

which is half the excess of work over loss along the separatrix.